Dear colleague,

The appearance energy that you read from the yield of $\mathrm{A^+}$ in

$$\mathrm{AB}+h\nu\;\to\;\mathrm{A^+}+\mathrm{B}+\mathrm{e^-}\tag{1}$$

belongs to a gas at temperature $T$, whose molecules carry thermal energy before the photon arrives. Under the premises below it fixes the enthalpy of formation of $\mathrm{A^+}$ at that temperature, through the Traeger–McLoughlin relation, equation (18).

## Conventions and premises

All energies in the equations are molar: an energy per particle is multiplied by the Avogadro constant $N_\mathrm A$, and $R=N_\mathrm Ak_\mathrm B$. The photon energy is thus $E=N_\mathrm Ah\nu$. A value quoted in eV is the corresponding energy per particle.

For each species X, let $H_0(\mathrm X)$ be its energy at rest in its ground level, zero-point energy included. All species share one scale, on which a free electron at rest has zero energy. The energy of reaction (1) between ground levels, with the products at rest and infinitely far apart, is

$$E_0=H_0(\mathrm{A^+})+H_0(\mathrm B)-H_0(\mathrm{AB}).\tag{2}$$

The internal levels of a species, which comprise rotation, vibration and electronic excitation, have degeneracies $g_i$ and energies $\varepsilon_i\ge0$ counted from its ground level. I use four premises.

**P1. Ideal gases.** The sample of AB is a classical ideal gas in equilibrium at $T$. The enthalpies of AB, $\mathrm{A^+}$ and B refer to classical ideal gases at the same $T$, with no interaction between particles. The internal levels are independent of the translation and of the volume, and the thermal sums over them converge.

**P2. Isolated absorption.** Each event involves one molecule and one photon of sharply defined energy, without collisions or external fields. The motion is nonrelativistic, and the momentum of the photon is set to zero. Your signal, normalised to the photon flux, is the sum of the signals of the individual molecules.

**P3. Uniform energy deposition.** Let $x$ be the energy that the heavy particles retain in their centre-of-mass frame after the electron has left, counted from the ground level of separated $\mathrm{A^+}+\mathrm B$. Events between $x$ and $x+dx$ occur with weight $a\,dx$ for every $x\ge0$ that energy conservation allows. The constant $a$ is the same for all levels of AB and all photon energies considered.

**P4. Unhindered dissociation.** Every event with $x\ge0$ gives a recorded ion $\mathrm{A^+}$, whether the energy came from the photon or from the internal motion of AB. All internal energy therefore aids dissociation, and at threshold the products appear in their ground levels with no relative motion.

The enthalpy $H_\mathrm e$ assigned to the electron is a convention. I adopt the **ion convention**, in which the electron is at rest at every temperature, so that $H_\mathrm e=0$.

By P1 the internal levels are populated according to the Boltzmann distribution,

$$p_i=\frac{g_i\,e^{-\varepsilon_i/RT}}{q},\qquad q=\sum_i g_i\,e^{-\varepsilon_i/RT}.\tag{3}$$

Angle brackets denote averages with these populations. Differentiating $q$ brings down a factor $\varepsilon_i/RT^2$ in each term, so the mean internal energy is

$$E_\mathrm{int}(\mathrm X,T)=\langle\varepsilon\rangle=\sum_i p_i\varepsilon_i=RT^2\,\frac{d\ln q}{dT}.\tag{4}$$

## The threshold of a single level

Take a molecule AB in level $i$, with centre-of-mass kinetic energy $K_\mathrm{cm}$. By P2 the photon brings no momentum, and the total mass is unchanged. The centre of mass of the products therefore has the velocity that the molecule had, and the same kinetic energy. Conservation of energy reads

$$E+\varepsilon_i+K_\mathrm{cm}=E_0+x+K_\mathrm e+K_\mathrm{cm},\tag{5}$$

where $K_\mathrm e\ge0$ is the kinetic energy of the electron's motion relative to the heavy particles. The term $K_\mathrm{cm}$ cancels. The translational energy of AB is thus unavailable for dissociation, whereas its internal energy enters on the same footing as the photon energy.

The energy left for $x$ and $K_\mathrm e$ to share is the excess

$$z_i=E-E_0+\varepsilon_i.\tag{6}$$

Separated fragments need $x\ge0$, because $x$ is then the sum of their internal energies and their relative kinetic energy. For $z_i<0$ no fragment ion can form. For $z_i\ge0$ the allowed values of $x$ run from $0$ to $z_i$; by P3 each has weight $a\,dx$, and by P4 each is recorded. Integrating over $x$ gives the yield from level $i$,

$$y_i(E)=a\,(E-E_0+\varepsilon_i)_+,\tag{7}$$

where $(z)_+$ equals $z$ for positive $z$ and zero otherwise. Each level contributes a ramp of slope $a$ that starts at $E_0-\varepsilon_i$.

## What the straight part of your curve measures

By P2 the yield of the gas is the sum of these ramps, weighted by the populations of AB:

$$Y(E)=a\sum_i p_i\,(E-E_0+\varepsilon_i)_+.\tag{8}$$

For $E\ge E_0$ every argument is non-negative, since $\varepsilon_i\ge0$, and the subscript can be dropped. With $\sum_ip_i=1$ and equation (4),

$$Y(E)=a\,\bigl[E-E_0+E_\mathrm{int}(\mathrm{AB},T)\bigr],\qquad E\ge E_0.\tag{9}$$

This is a straight line, whatever the pattern of the levels. I define the appearance energy $\mathrm{AE}(T)$ as the photon energy at which this line, extrapolated downward, reaches zero yield. As $T\to0$ the population collects in the ground level and $E_\mathrm{int}$ vanishes, so $\mathrm{AE}(0)=E_0$. Setting the bracket in (9) to zero then gives

$$\mathrm{AE}(T)=\mathrm{AE}(0)-E_\mathrm{int}(\mathrm{AB},T).\tag{10}$$

The direction of the temperature dependence follows from (3), which gives $dp_i/dT=p_i(\varepsilon_i-\langle\varepsilon\rangle)/RT^2$. Multiplying by $\varepsilon_i$ and summing, I obtain

$$\frac{d\,\mathrm{AE}}{dT}=-\frac{\langle\varepsilon^2\rangle-\langle\varepsilon\rangle^2}{RT^2}\le0.\tag{11}$$

The numerator is a variance, so warming the sample cannot raise the appearance energy.

The part of the curve that you extrapolate matters. Consider a photon energy $E=E_0-\delta$ with $\delta>0$, where $\delta$ lies between two level energies. The levels with $\varepsilon_i>\delta$ contribute to (8), and the others do not. Let $f$ be the total population of the contributing levels, $\langle\varepsilon\rangle_>$ their mean energy, and $\langle\varepsilon\rangle_<$ the mean energy of the others. The yield at this point is $af(\langle\varepsilon\rangle_>-\delta)$, and its slope is $af$. The tangent therefore meets the energy axis at

$$E_\mathrm{tan}=E-\frac{Y}{dY/dE}=E_0-\langle\varepsilon\rangle_>.$$

The full mean is $\langle\varepsilon\rangle=f\langle\varepsilon\rangle_>+(1-f)\langle\varepsilon\rangle_<$. Subtracting $E_\mathrm{tan}$ from (10) gives

$$\mathrm{AE}(T)-E_\mathrm{tan}=\langle\varepsilon\rangle_>-\langle\varepsilon\rangle=(1-f)\bigl(\langle\varepsilon\rangle_>-\langle\varepsilon\rangle_<\bigr)>0.\tag{12}$$

The inequality holds because the ground level is among those that do not contribute, which makes $f<1$, and because $\langle\varepsilon\rangle_<<\delta<\langle\varepsilon\rangle_>$. A tangent to the thermal tail below $E_0$ thus gives an intercept lower than $\mathrm{AE}(T)$. To apply (10), you need the line through the region where the slope has reached its full value $a$.

## The enthalpy of each gas

By P1 the canonical partition function of one mole of particles of mass $m$ in a volume $V$ is

$$Q=\frac{1}{N_\mathrm A!}\left(\frac{Vq}{\Lambda^3}\right)^{N_\mathrm A},\qquad \Lambda=\frac{h}{\sqrt{2\pi mk_\mathrm BT}},$$

with energies counted from $H_0$. Since $\Lambda^{-3}$ is proportional to $T^{3/2}$, the molar energy $U$ satisfies

$$U-H_0=k_\mathrm BT^2\left(\frac{\partial\ln Q}{\partial T}\right)_V=\tfrac32RT+RT^2\,\frac{d\ln q}{dT}.$$

The last term is $E_\mathrm{int}$, by (4). Because $q$ does not depend on the volume, the pressure is

$$P=k_\mathrm BT\left(\frac{\partial\ln Q}{\partial V}\right)_T=\frac{RT}{V}.$$

The enthalpy $H_T=U+PV$ then exceeds its ground-level value by

$$[H_T-H_0](\mathrm X)=\tfrac52RT+E_\mathrm{int}(\mathrm X,T).\tag{13}$$

Of the term $\tfrac52RT$, the part $\tfrac32RT$ is translational energy and the part $RT$ is the product $PV$. Neither the mass nor the pressure appears in (13), so the enthalpies of these gases do not depend on the standard pressure that you choose.

## From the appearance energy to the enthalpy of formation

The enthalpy of the reaction $\mathrm{AB}\to\mathrm{A^+}+\mathrm B+\mathrm e^-$ at temperature $T$ is

$$\Delta_\mathrm rH_T=H_T(\mathrm{A^+})+H_T(\mathrm B)+H_\mathrm e-H_T(\mathrm{AB}).$$

It compares equilibrium gases at $T$. The fragments in your instrument need not reach that equilibrium: the measurement supplies the ground-level difference $E_0$ through (10), and the thermal terms come from the levels of each species through (13).

Write each enthalpy as $H_0+[H_T-H_0]$. By (2) the ground-level parts combine to $E_0=\mathrm{AE}(0)$, and with $H_\mathrm e=0$,

$$\Delta_\mathrm rH_T=\mathrm{AE}(0)+[H_T-H_0](\mathrm{A^+})+[H_T-H_0](\mathrm B)-[H_T-H_0](\mathrm{AB}).\tag{14}$$

Now use (10) for the first term and (13) for the last. Their combination is

$$\begin{aligned}\mathrm{AE}(0)-[H_T-H_0](\mathrm{AB})&=\mathrm{AE}(T)+E_\mathrm{int}(\mathrm{AB},T)-\tfrac52RT-E_\mathrm{int}(\mathrm{AB},T)\\&=\mathrm{AE}(T)-\tfrac52RT.\end{aligned}\tag{15}$$

The internal energy of AB cancels, because it lowers the appearance energy and the reaction enthalpy by the same amount. The translational energy and the $PV$ term of AB lower the reaction enthalpy but leave the threshold unchanged, and so they remain as $-\tfrac52RT$. Inserting (15) in (14) gives

$$\Delta_\mathrm rH_T=\mathrm{AE}(T)+[H_T-H_0](\mathrm{A^+})+[H_T-H_0](\mathrm B)-\tfrac52RT.\tag{16}$$

The enthalpy of formation of a neutral species is its enthalpy minus that of its constituent elements in their reference states at $T$. For the cation it is the enthalpy of the reaction that turns the elements into $\mathrm{A^+}+\mathrm e^-$, so it includes $H_\mathrm e$. The elements that make up AB are those of A and B together. Their enthalpies cancel in the difference, which gives Hess's law in the form

$$\Delta_\mathrm rH_T=\Delta_\mathrm fH_T(\mathrm{A^+})+\Delta_\mathrm fH_T(\mathrm B)-\Delta_\mathrm fH_T(\mathrm{AB}).\tag{17}$$

Equating (16) and (17) and solving for the ion yields the **Traeger–McLoughlin relation**:

$$\boxed{\begin{aligned}\Delta_\mathrm fH_T(\mathrm{A^+})={}&\mathrm{AE}(T)-\Delta_\mathrm fH_T(\mathrm B)+\Delta_\mathrm fH_T(\mathrm{AB})\\&+[H_T-H_0](\mathrm{A^+})+[H_T-H_0](\mathrm B)-\tfrac52RT\end{aligned}}\tag{18}$$

It holds under P1 to P4, in the ion convention, with $\mathrm{AE}(T)$ taken from the line (9) and with every term referred to the temperature of your sample.

## Three consequences

First, the second line of (18) is the thermal correction, which I call $C(T)$. Applying (13) to both fragments gives

$$C(T)=\tfrac52RT+E_\mathrm{int}(\mathrm{A^+},T)+E_\mathrm{int}(\mathrm B,T)\ge\tfrac52RT.\tag{19}$$

You can compute it from the levels of the fragments without knowing those of AB. If you took $\mathrm{AE}(T)$ itself as the reaction enthalpy, the enthalpy of formation of the ion would come out too low by $C(T)$.

Second, the term $-\tfrac52RT$ in (18) came from the parent molecule, in (15), and is independent of the convention for the electron. In the electron convention with Boltzmann statistics, the electron is counted as a classical ideal gas without excited internal levels, and (13) gives $H_\mathrm e=\tfrac52RT$. This amount is added to the right sides of (14), (16) and (18), so that

$$\Delta_\mathrm fH_T^{\,\mathrm{electron}}(\mathrm{A^+})=\Delta_\mathrm fH_T^{\,\mathrm{ion}}(\mathrm{A^+})+\tfrac52RT.\tag{20}$$

The enthalpies of formation of the neutral species are the same in both conventions.

Third, the same reading gives the enthalpy of formation at zero temperature. There the reaction enthalpy is $E_0$, and (10) and (17) give

$$\Delta_\mathrm fH_0(\mathrm{A^+})=\mathrm{AE}(T)+E_\mathrm{int}(\mathrm{AB},T)-\Delta_\mathrm fH_0(\mathrm B)+\Delta_\mathrm fH_0(\mathrm{AB}).\tag{21}$$

This form needs the levels of the parent instead of those of the fragments. The two conventions agree on it, since $H_\mathrm e$ vanishes at $T=0$ in both.

## When the result is an upper bound

Keep P1 to P3 and relax P4. Let an event that starts from level $i$ and leaves energy $x$ in the heavy particles be recorded as $\mathrm{A^+}$ with probability $w_i(x)$, where $0\le w_i\le1$. Define the shift

$$s_i=\int_0^\infty\bigl[1-w_i(x)\bigr]\,dx\ge0,\tag{22}$$

and assume that its thermal mean $\langle s\rangle$ is finite. For $z_i\ge0$ the yield from level $i$ is now $a$ times the integral of $w_i$ from $0$ to $z_i$. Writing $w_i=1-(1-w_i)$ and using (22), I find

$$y_i=a\,(z_i-s_i+r_i),\qquad r_i=\int_{z_i}^\infty\bigl[1-w_i(x)\bigr]\,dx.$$

The remainder $r_i$ lies between $0$ and $s_i$ and tends to zero as $E$ grows. Since $\langle s\rangle$ is finite, the dominated convergence theorem shows that $\langle r\rangle$ tends to zero as well. With P3 holding over this range of energies, the thermal yield approaches the line $a[E-\mathrm{AE}(T)-\langle s\rangle]$, where $\mathrm{AE}(T)$ still denotes the unhindered value (10). The intercept of that asymptote is

$$\mathrm{AE}^*(T)=\mathrm{AE}(T)+\langle s\rangle.\tag{23}$$

Equation (18) contains the appearance energy with coefficient one, and none of its other terms depends on $w_i$. If you insert $\mathrm{AE}^*(T)$, you therefore obtain an apparent value

$$\Delta_\mathrm fH_T^*(\mathrm{A^+})=\Delta_\mathrm fH_T(\mathrm{A^+})+\langle s\rangle\ge\Delta_\mathrm fH_T(\mathrm{A^+}).\tag{24}$$

Three kinds of hindrance fit this form.

- **A barrier.** Suppose that the fragments must pass over a barrier whose top lies $V_\mathrm b$ above their ground level, without tunnelling. Then $w_i$ is zero below $V_\mathrm b$ and one above it, so $s_i=V_\mathrm b$. Each ramp becomes $a(z_i-V_\mathrm b)_+$, and the whole yield curve moves up in energy by $V_\mathrm b$.

- **A kinetic shift.** Suppose that the parent ion decays with a first-order rate constant $k(x)$ and must do so within a time $\tau$ to be recorded as a fragment. Then $w_i=1-e^{-k(x)\tau}$ and $s_i=\int_0^\infty e^{-k(x)\tau}dx$, which cannot increase when you lengthen $\tau$. For the model law $k(x)\tau=x/x_\mathrm k$, with a constant energy $x_\mathrm k$, the shift equals $x_\mathrm k$.

- **Inactive internal energy.** Suppose that a part $u_i$ of $\varepsilon_i$ stays in a motion that cannot aid dissociation, so that fragmentation requires $x\ge u_i$. Then $s_i=u_i$, and the intercept rises by the thermal mean of the inactive energy.

Besides P1, P2 and a finite $\langle s\rangle$, the bound (24) rests on two conditions. One is that you use the asymptote, since by (12) a tangent to the tail introduces an error of the opposite sign. The other is P3, which gives all levels a common slope. To see the role of this slope, restore P4 but give each level its own slope $a_i$. For $E\ge E_0$ the yield is then $\langle a\rangle(E-E_0)+\langle a\varepsilon\rangle$, and this line reaches zero at

$$E_0-\frac{\langle a\varepsilon\rangle}{\langle a\rangle}=\mathrm{AE}(T)-\frac{\langle a\varepsilon\rangle-\langle a\rangle\langle\varepsilon\rangle}{\langle a\rangle}.\tag{25}$$

If slope and internal energy have a positive covariance, the intercept falls below $\mathrm{AE}(T)$, and inserting it in (18) gives a value that is too low.

## Numerical illustration: $\mathrm{N^+}$ from $\mathrm{N_2}$

Take $\mathrm{AB}=\mathrm{N_2}$, $\mathrm{A^+}=\mathrm{N^+}$ and $\mathrm B=\mathrm N$ at a temperature of 298.15 K, where $RT$ is 2.479 kJ/mol. Suppose that P1 to P4 hold and that your straight line reaches zero at 24.3 eV, which is 2344.59 kJ/mol. This reading is made up, and the level schemes and the dissociation energy below are assumed, round parameters. All results are therefore those of a model of nitrogen.

**The molecule.** I model $\mathrm{N_2}$ as a rigid rotor and harmonic oscillator in a single electronic state, with an assumed rotational constant of 2 cm⁻¹ and an assumed vibrational wavenumber of 2400 cm⁻¹. Multiplying these by $N_\mathrm Ahc$ gives the energies $\varepsilon_\mathrm r$ and $\varepsilon_\mathrm v$, and the levels are

$$\varepsilon_{vJ}=\varepsilon_\mathrm rJ(J+1)+\varepsilon_\mathrm vv,\qquad v,J=0,1,2,\dots$$

I assume degeneracies $g_J=6(2J+1)$ for even $J$ and $g_J=3(2J+1)$ for odd $J$, the factors 6 and 3 being nuclear-spin weights, with both classes in equilibrium. Because the energies add, $q$ is a product of a rotational sum and the geometric series $1/(1-e^{-\varepsilon_\mathrm v/RT})$. Equation (4) then gives

$$E_\mathrm{int}(\mathrm{N_2},T)=\varepsilon_\mathrm r\,\frac{\sum_Jg_J\,J(J+1)\,e^{-\varepsilon_\mathrm rJ(J+1)/RT}}{\sum_Jg_J\,e^{-\varepsilon_\mathrm rJ(J+1)/RT}}+\frac{\varepsilon_\mathrm v}{e^{\varepsilon_\mathrm v/RT}-1}.$$

With the sums carried to $J=60$, the rotational term is 2.471 kJ/mol. The vibrational term is 0.27 J/mol. By (10) the thermal energy lowers the appearance energy by 25.6 meV, so that $\mathrm{AE}(0)$ is 24.3256 eV.

**The fragments.** For $\mathrm{N^+}$ I assume three levels with degeneracies 1, 3 and 5, the upper two lying at assumed wavenumbers of 50 cm⁻¹ and 130 cm⁻¹. With the corresponding molar energies $\varepsilon_1$ and $\varepsilon_2$,

$$E_\mathrm{int}(\mathrm{N^+},T)=\frac{3\varepsilon_1e^{-\varepsilon_1/RT}+5\varepsilon_2e^{-\varepsilon_2/RT}}{1+3e^{-\varepsilon_1/RT}+5e^{-\varepsilon_2/RT}}.$$

For the neutral atom I assume a single level, so its internal energy is zero. A nuclear-spin factor common to all levels of a fragment cancels from the populations (3). Equation (13) now gives the thermal enthalpies of the three model gases.

| Species | $E_\mathrm{int}$ (kJ/mol) | $H_T-H_0$ (kJ/mol) |
|---|---|---|
| $\mathrm{N_2}$ | 2.471 | 8.669 |
| $\mathrm{N^+}$ | 0.923 | 7.120 |
| $\mathrm N$ | 0 | 6.197 |

**The neutral enthalpies of formation.** The ideal gas $\mathrm{N_2}$ is the reference state of the element, so its enthalpy of formation is zero by convention. I assume a dissociation energy $D_0$ of 9.8 eV between the ground levels of the molecule and of two atoms. The reaction $\tfrac12\mathrm{N_2}\to\mathrm N$ then has the enthalpy

$$\Delta_\mathrm fH_T(\mathrm N)=\tfrac12D_0+[H_T-H_0](\mathrm N)-\tfrac12[H_T-H_0](\mathrm{N_2}),$$

which is 474.64 kJ/mol.

**The ion.** The thermal enthalpy of the model atom is $\tfrac52RT$ and cancels the last term of (18). The correction $C(T)$ thus equals the thermal enthalpy of the ion, and the relation reduces to

$$\Delta_\mathrm fH_T(\mathrm{N^+})=\mathrm{AE}(T)-\Delta_\mathrm fH_T(\mathrm N)+[H_T-H_0](\mathrm{N^+}).$$

The first two terms give 1869.95 kJ/mol, and the correction adds 7.12 kJ/mol. The enthalpy of formation of the model ion at 298.15 K is therefore **1877.07 kJ/mol** in the ion convention. By (20) it is 1883.27 kJ/mol in the electron convention.

The route through zero temperature leads to the same value. With $\Delta_\mathrm fH_0(\mathrm N)=\tfrac12D_0$, equation (21) gives 1874.29 kJ/mol for $\Delta_\mathrm fH_0(\mathrm{N^+})$. Warming the ion and the half mole of $\mathrm{N_2}$ from which it forms changes this by $[H_T-H_0](\mathrm{N^+})-\tfrac12[H_T-H_0](\mathrm{N_2})$, or 2.79 kJ/mol, and returns 1877.07 kJ/mol.

**The bound.** Keep the same model energies and add an assumed barrier of 0.01 eV. The yield curve moves up by this amount, and by (24) its asymptote gives 1878.04 kJ/mol, which is too high by 0.96 kJ/mol. Suppose that you drew instead the tangent at a photon energy $RT$ below the start of the straight part. Equation (12), with $\delta=RT$, puts its intercept 2.32 kJ/mol below that of the asymptote. This exceeds the barrier, so the tangent gives an enthalpy of formation that is too low by 1.36 kJ/mol, while the asymptote gives an upper bound on the model's value of 1877.07 kJ/mol.